**Förster decay among random acceptors: numerical tests and a diamond example**

An excited donor with lifetime \(\tau\), surrounded by static random acceptors of density \(n\), survives with probability \(\exp(-t/\tau-A\sqrt{t/\tau})\), where \(A=\tfrac43\pi^{3/2}nR_0^3\) and \(R_0\) is the Förster radius for \(\kappa^2=2/3\). The program asserts the dipole coupling against four point charges, the golden rule against exact dynamics, and the radiative rate against a sum over box modes. It asserts the \(R_0\) prefactor against the full classical dipole field, and the decay law against random placements with averaged and with frozen dipoles. Further assertions cover the orientation averages, the yield formula, the short-time limit with a closest distance, and sums over diamond lattice sites. For rough parameters of H3-like donors and 10 ppm of NV⁻-like acceptors in diamond, the output gives \(R_0=2.90\) nm, \(A=0.318\) and a transfer efficiency of 23.7%. Frozen crystal orientations lower \(A\) to 0.298 and the efficiency to 22.5%. The output also sizes close pairs, retardation, donor-donor hopping, back-transfer and the response of \(A\) to two sample changes in the spectral inputs, which don't span their full uncertainty; other quenching defects are not included.

## Program and output

```python
# Result under test: a donor excited at t=0 among randomly placed static acceptors
# (number density n), each taking the energy at rate (1/tau)(R0/r)^6, survives with
#   S(t) = exp(-t/tau) * exp(-A*sqrt(t/tau)),  A = (4/3) pi^(3/2) n R0^3,
#   R0^6 = 9 kappa2 eta/(8 pi nr^4) * integral f(E) sigma(E) (hbar c/E)^4 dE.
# tau: donor lifetime without acceptors; eta: its quantum yield; nr: refractive index;
# f: normalized photon-number emission spectrum; sigma: orientation-averaged absorption
# cross-section; kappa2 = 2/3 for orientation-averaged pairs. For frozen dipoles A is
# multiplied by <sqrt(kappa^2)>/sqrt(2/3).
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import erfc

pi = np.pi
hbar, c, eps0, qe = sc.hbar, sc.c, sc.epsilon_0, sc.e
hbarc = hbar * c / qe * 1e9            # eV nm
rng = np.random.default_rng(12345)


def gauss(x, centre, width):
    return np.exp(-0.5 * ((x - centre) / width) ** 2) / (width * np.sqrt(2 * pi))


def forster_r6(energy, f, sigma, index, eta, kappa2=2 / 3):
    """Sixth power of the Forster radius in nm^6; energy in eV, sigma in nm^2."""
    step = energy[1] - energy[0]
    overlap = np.sum(f * sigma * (hbarc / energy) ** 4) * step
    return 9 * kappa2 * eta * overlap / (8 * pi * index ** 4)


def coefficient(density, r6):
    return 4 / 3 * pi ** 1.5 * density * np.sqrt(r6)


def relative_yield(A):
    return 1 - np.sqrt(pi) * A / 2 * np.exp(A * A / 4) * erfc(A / 2)


# ---------- example parameters: rough typical values for centres in diamond ----------
index = 2.4
a_lat = 0.357                          # nm, cubic lattice constant
tau = 16.0                             # ns
eta = 0.95
E_em, w_em = 2.35, 0.10                # eV, donor emission band
E_ab, w_ab = 2.20, 0.13                # eV, acceptor absorption band
sigma_peak = 3e-17 * 1e14              # nm^2 (3e-17 cm^2)
ppm_acc, ppm_don = 10.0, 0.1
zpl_don, zpl_acc = 2.46, 1.95          # eV, zero-phonon energies
temperature = 300.0                    # K
t_relax = 1e-3                         # ns, acceptor vibrational relaxation
r_min = 1.0                            # nm, closest distance used for sizing

E = np.arange(1.5, 3.2001, 0.004)
dE = E[1] - E[0]
f_don = gauss(E, E_em, w_em)
sig_acc = sigma_peak * np.exp(-0.5 * ((E - E_ab) / w_ab) ** 2)
site_density = 8 / a_lat ** 3          # nm^-3
n_acc = ppm_acc * 1e-6 * site_density
R6 = forster_r6(E, f_don, sig_acc, index, eta)
R0 = R6 ** (1 / 6)
A = coefficient(n_acc, R6)

# ---------- dipole coupling from four point charges ----------
d = np.array([0.6, 0.0, 0.8])
a = np.array([0.0, 0.6, 0.8])
h = 0.005
for dist in (1.0, 2.0):
    energy4 = 0.0
    for s1 in (1, -1):
        for s2 in (1, -1):
            sep = np.array([0, 0, dist]) + s2 * h / 2 * a - s1 * h / 2 * d
            energy4 += s1 * s2 / h ** 2 / np.linalg.norm(sep)
    kappa = d @ a - 3 * d[2] * a[2]
    assert abs(energy4 * dist ** 3 / kappa - 1) < 1e-3

# ---------- orientation averages by quadrature over all angles ----------
N = 160
mid = (np.arange(N) + 0.5) / N
cd = (2 * mid - 1)[:, None, None]
ca = (2 * mid - 1)[None, :, None]
ph = (pi * mid)[None, None, :]
kap = np.sqrt(1 - cd ** 2) * np.sqrt(1 - ca ** 2) * np.cos(ph) + cd * ca - 3 * cd * ca
kappa2_num, kabs_num = np.mean(kap ** 2), np.mean(np.abs(kap))
del kap
kabs = 0.5 * (1 + np.log(2 + np.sqrt(3)) / (2 * np.sqrt(3)))
frozen_iso = kabs / np.sqrt(2 / 3)
assert abs(kappa2_num - 2 / 3) < 3e-4      # midpoint-grid error
assert abs(kabs_num - kabs) < 3e-4

# ---------- golden rule with two line shapes against exact dynamics (hbar=1, eV) ------
gD, gA = gauss(E, E_em, w_em), gauss(E, E_ab, w_ab)
w_rule = 0.001
V2 = w_rule / (2 * pi * np.sum(gD * gA) * dE)
joint = np.correlate(gA, gD, "full") * dE  # density of energy mismatch
M = len(joint)
H = np.zeros((M + 1, M + 1))
H[np.arange(1, M + 1), np.arange(1, M + 1)] = (np.arange(M) - (len(E) - 1)) * dE
H[0, 1:] = H[1:, 0] = np.sqrt(V2 * joint * dE)
ev, U = np.linalg.eigh(H)
P = [abs(np.sum(U[0] ** 2 * np.exp(-1j * ev * t))) ** 2 for t in (300.0, 900.0)]
w_exact = np.log(P[0] / P[1]) / 600
assert abs(w_exact / w_rule - 1) < 0.02    # finite coupling over band width

# ---------- radiative rate from an explicit sum over box modes (SI) ----------
E0 = E_em * qe
om0 = E0 / hbar
mu = 0.1e-9 * qe
k_si = index * om0 / c
m0, smear = 20, 0.7
L = 2 * pi * m0 / k_si
g = np.arange(-25, 26)
mx, my, mz = np.meshgrid(g, g, g, indexing="ij")
m = np.sqrt(mx ** 2 + my ** 2 + mz ** 2)
msafe = np.maximum(m, 1)
delta = gauss(m, m0, smear) * m0 / om0
field2 = hbar * om0 * m / m0 / (2 * eps0 * index ** 2 * L ** 3)
gamma_modes = 2 * pi / hbar ** 2 * np.sum(mu ** 2 * (1 - (mz / msafe) ** 2) * field2 * delta)
gamma_formula = index * om0 ** 3 * mu ** 2 / (3 * pi * eps0 * hbar * c ** 3)
assert abs(gamma_modes / gamma_formula - 1) < 0.01  # smearing of the mode energies

# ---------- transfer prefactor from the complete classical dipole field ----------
xg, wg = np.polynomial.legendre.leggauss(20)


def mean_field2(k, r):
    near = 1 / r ** 3 - 1j * k / r ** 2
    Er = 2 * xg * near
    Et = np.sqrt(1 - xg ** 2) * (near - k ** 2 / r)
    return 0.5 * np.sum(wg * (abs(Er) ** 2 + abs(Et) ** 2))


k_nm = index * E_em / hbarc
r_near, r_far = 0.05, 1e5 / k_nm
sphere = 4 * pi * r_far ** 2 * mean_field2(k_nm, r_far)
classical_r6 = mean_field2(k_nm, r_near) / sphere * r_near ** 6   # per unit sigma
formula_r6 = 9 * (2 / 3) * (hbarc / E_em) ** 4 / (8 * pi * index ** 4)
assert abs(classical_r6 / formula_r6 - 1) < 1e-4
gA0 = 1 / (0.3 * qe)
sigma0 = pi * E0 * mu ** 2 * gA0 / (3 * eps0 * hbar * c * index)
r_si = r_near * 1e-9
w_golden = 2 * pi / hbar * kappa2_num * (mu ** 2 / (4 * pi * eps0 * index ** 2 * r_si ** 3)) ** 2 * gA0
w_classical = gamma_modes * sigma0 * 1e18 * classical_r6 / r_near ** 6
assert abs(w_golden / w_classical - 1) < 0.015

# same rate at 1 nm for broad bands, from spectra and from dipoles, both in 1/s
emis = index * (E * qe) ** 3 * mu ** 2 * gD / (3 * pi * eps0 * hbar ** 4 * c ** 3)
gam = np.sum(emis) * dE
sig = pi * E * mu ** 2 * gA / (3 * eps0 * hbar * c * index) * 1e18
w_spec = gam * forster_r6(E, emis / gam, sig, index, 1.0) / 1.0 ** 6
# the overlap of two line shapes per eV is divided by qe to become per joule
w_dip = (2 * pi / hbar * (2 / 3) * (mu ** 2 / (4 * pi * eps0 * index ** 2 * 1e-27)) ** 2
         * np.sum(gD * gA) * dE / qe)
assert abs(w_spec / w_dip - 1) < 1e-6

# ---------- configuration average by random placement (R0=1, tau=1) ----------
dens, Rbox, donors = 0.1, 6.0, 20000
counts = rng.poisson(dens * 4 * pi / 3 * Rbox ** 3, donors)
owner = np.repeat(np.arange(donors), counts)
total = len(owner)
rate = (Rbox * rng.random(total) ** (1 / 3)) ** -6.0
rh = rng.normal(size=(total, 3))
rh /= np.linalg.norm(rh, axis=1)[:, None]
ac = rng.normal(size=(total, 3))
ac /= np.linalg.norm(ac, axis=1)[:, None]
kfro = ac[:, 2] - 3 * rh[:, 2] * np.sum(ac * rh, axis=1)
A_mc = coefficient(dens, 1.0)
mc_rows = []
for factor, weights in ((1.0, rate), (frozen_iso, rate * 1.5 * kfro ** 2)):
    sums = np.bincount(owner, weights=weights, minlength=donors)
    for t in (0.1, 1.0, 3.0):
        sample = np.exp(-sums * t)
        err = sample.std() / np.sqrt(donors)
        outside = 4 * pi * dens * t / (3 * Rbox ** 3)
        expected = np.exp(-factor * A_mc * np.sqrt(t) + outside)
        assert abs(sample.mean() - expected) < 4.5 * err
        if t == 1.0:
            mc_rows.append((sample.mean(), err, np.exp(-factor * A_mc)))
del rh, ac, kfro, rate, owner


# ---------- radial integral, closest distance, yield ----------
def exponent(s, rm):
    fun = lambda r: -4 * pi * r * r * np.expm1(-s * (R0 / r) ** 6)
    split = 2 * R0
    return n_acc * (quad(fun, rm, split, limit=200)[0] + quad(fun, split, np.inf, limit=200)[0])


for s in (0.05, 1.0, 4.0):
    assert abs(exponent(s, 1e-6) / (A * np.sqrt(s)) - 1) < 1e-6
s_cross = (r_min / R0) ** 6
initial_rate = 4 * pi * n_acc * R6 / (3 * r_min ** 3)   # in units of 1/tau
assert abs(exponent(0.01 * s_cross, r_min) / (initial_rate * 0.01 * s_cross) - 1) < 0.01
A_excl = exponent(1.0, r_min)
yield_num = quad(lambda s: np.exp(-s - A * np.sqrt(s)), 0, np.inf)[0]
assert abs(yield_num - relative_yield(A)) < 1e-6

# ---------- diamond lattice sites, with averaged and with frozen dipoles ----------
cells = np.arange(-29, 30)
cx, cy, cz = np.meshgrid(cells, cells, cells, indexing="ij")
base = np.stack([cx.ravel(), cy.ravel(), cz.ravel()], axis=1).astype(float)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
axes = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
d110 = np.array([1, 1, 0]) / np.sqrt(2)


def frozen_factors(unit):
    """Rate relative to kappa2=2/3 for an acceptor dipole pair normal to each axis."""
    v = d110 - 3 * (unit @ d110)[:, None] * unit
    return 1.5 * (np.sum(v * v, axis=1)[:, None] - (v @ axes.T) ** 2) / 2


occ = ppm_acc * 1e-6
lattice = {}
for shift in basis:
    pos = (base + shift) * a_lat
    r = np.linalg.norm(pos, axis=1)
    keep = (r > 1e-9) & (r < 10.0)
    pos, r = pos[keep], r[keep]
    x = (R0 / r) ** 6
    plain = -np.log1p(occ * np.expm1(-x))
    fro = -np.log1p(occ * np.mean(np.expm1(-x[:, None] * frozen_factors(pos / r[:, None])), axis=1))
    for cut in (8.0, 10.0):
        inside = r < cut
        old = lattice.get(cut, np.zeros(2))
        lattice[cut] = old + np.array([plain[inside].sum(), fro[inside].sum()])
for cut in lattice:
    lattice[cut] = lattice[cut] + 4 * pi * n_acc * R6 / (3 * cut ** 3)
A_lat, A_fro = lattice[10.0]
shift_lat, shift_fro = lattice[10.0] - lattice[8.0]
phi = 2 * pi * (np.arange(400) + 0.5) / 400
xq, wq = np.polynomial.legendre.leggauss(200)
X, PH = np.meshgrid(xq, phi, indexing="ij")
unit = np.stack([np.sqrt(1 - X ** 2) * np.cos(PH), np.sqrt(1 - X ** 2) * np.sin(PH), X], axis=-1)
ff = frozen_factors(unit.reshape(-1, 3))
wt = np.repeat(wq, 400) / (2 * 400)
assert abs(np.sum(wt * ff.mean(axis=1)) - 1) < 1e-6
frozen_crystal = np.sum(wt * np.sqrt(np.maximum(ff, 0)).mean(axis=1))
assert abs(A_lat / A - 1) < 0.003
assert abs(A_fro / (frozen_crystal * A) - 1) < 0.01

# ---------- sizes of further neglected effects ----------
retard = mean_field2(k_nm, R0) * R0 ** 6 / 2
kr = k_nm * R0
assert abs(retard - (1 + kr ** 2 / 3 + kr ** 4 / 3)) < 1e-8
sigma_mean = np.sum(f_don * sig_acc) * dE
absorb_mm = 1 / (n_acc * sigma_mean) * 1e-6
gamma_rad = eta / (tau * 1e-9)
mu2 = 3 * pi * eps0 * hbar ** 4 * c ** 3 * gamma_rad / index * np.sum(f_don / (E * qe) ** 3) * dE
g_abs = gauss(E, 2 * zpl_don - E_em, w_em) / qe
sig_don = pi * E * qe * mu2 * g_abs / (3 * eps0 * hbar * c * index) * 1e18
R6_dd = forster_r6(E, f_don, sig_don, index, eta)
A_dd = coefficient(ppm_don * 1e-6 * site_density, R6_dd)
back = np.exp(-(zpl_don - zpl_acc) * qe / (sc.k * temperature))
r_weak = R0 * (t_relax / tau) ** (1 / 6)
A_sig = coefficient(n_acc, 1.3 * R6)
A_shift = coefficient(n_acc, forster_r6(E, gauss(E, E_em + 0.03, w_em), sig_acc, index, eta))
s_e = ((-A + np.sqrt(A * A + 4)) / 2) ** 2
s_ef = ((-A_fro + np.sqrt(A_fro ** 2 + 4)) / 2) ** 2

print(f"refractive index {index}, lattice constant {a_lat} nm")
print(f"donor lifetime {tau} ns, quantum yield {eta}")
print(f"donor emission: centre {E_em} eV, width {w_em} eV")
print(f"acceptor absorption: centre {E_ab} eV, width {w_ab} eV")
print(f"acceptor peak cross-section {sigma_peak*1e-14:.1e} cm2")
print(f"acceptors {ppm_acc} ppm = {n_acc*1e21:.3e} cm^-3")
print(f"spectral mean cross-section {sigma_mean*1e-14:.3e} cm2")
print(f"R0^6 = {R6:.1f} nm^6, R0 = {R0:.3f} nm")
print(f"A = {A:.4f}")
for t in (1.0, 16.0, 48.0):
    s = t / tau
    print(f"t={t:.0f} ns: exp(-t/tau) {np.exp(-s):.4f}, factor {np.exp(-A*np.sqrt(s)):.4f}, "
          f"S {np.exp(-s-A*np.sqrt(s)):.4f}")
print(f"1/e time {s_e*tau:.2f} ns; relative yield {relative_yield(A):.4f}")
print(f"transfer efficiency {1-relative_yield(A):.4f}")
print(f"mean kappa^2 {kappa2_num:.4f}; mean |kappa| {kabs_num:.4f}, closed form {kabs:.4f}")
print(f"frozen isotropic linear dipoles: A times {frozen_iso:.4f}")
print(f"golden rule / exact dynamics rate: {w_rule/w_exact:.4f}")
print(f"mode sum / radiative rate formula: {gamma_modes/gamma_formula:.4f}")
print(f"classical / quantum R0^6 prefactor: {classical_r6/formula_r6:.6f}")
print(f"random placement: n R0^3 = {dens}, t = tau, {donors} donors")
for name, row in zip(("averaged", "frozen"), mc_rows):
    print(f"  {name}: factor {row[0]:.4f} +- {row[1]:.4f}, formula {row[2]:.4f}")
print(f"lattice sum, averaged dipoles: A {A_lat:.5f} (8 to 10 nm shift {shift_lat:.1e})")
print(f"lattice sum, frozen dipoles: A {A_fro:.5f} (8 to 10 nm shift {shift_fro:.1e})")
print(f"frozen crystal factor, continuum {frozen_crystal:.4f}")
print(f"frozen crystal: factor at t=tau {np.exp(-A_fro):.4f}, 1/e time {s_ef*tau:.2f} ns")
print(f"frozen crystal: transfer efficiency {1-relative_yield(A_fro):.4f}")
print(f"no acceptor within {r_min} nm: exponent at t=tau {A_excl:.4f}")
print(f"  crossover time {s_cross*tau*1e3:.1f} ps, initial rate {initial_rate/tau:.3f} per ns")
print(f"transfer time at {r_min} nm: {tau*s_cross*1e3:.1f} ps")
print(f"assumed acceptor relaxation {t_relax*1e3:.1f} ps; equals transfer time at {r_weak:.3f} nm")
print(f"retardation at R0: k r = {kr:.4f}, rate times {retard:.5f}")
print(f"photon absorption length {absorb_mm:.3f} mm")
print(f"donor transition dipole {np.sqrt(mu2)/qe*1e9:.4f} e nm")
print(f"donor-donor: R0 {R6_dd**(1/6):.3f} nm, A {A_dd:.5f} at {ppm_don} ppm donors")
print(f"zero-phonon energies: donor {zpl_don} eV, acceptor {zpl_acc} eV")
print(f"back-transfer Boltzmann factor at {temperature:.0f} K: {back:.1e}")
print(f"cross-section +30 percent: A {A_sig:.4f}")
print(f"donor band +0.03 eV: A {A_shift:.4f}")
print("all tests passed")
```

Printed output:

```
refractive index 2.4, lattice constant 0.357 nm
donor lifetime 16.0 ns, quantum yield 0.95
donor emission: centre 2.35 eV, width 0.1 eV
acceptor absorption: centre 2.2 eV, width 0.13 eV
acceptor peak cross-section 3.0e-17 cm2
acceptors 10.0 ppm = 1.758e+18 cm^-3
spectral mean cross-section 1.565e-17 cm2
R0^6 = 592.6 nm^6, R0 = 2.898 nm
A = 0.3178
t=1 ns: exp(-t/tau) 0.9394, factor 0.9236, S 0.8677
t=16 ns: exp(-t/tau) 0.3679, factor 0.7278, S 0.2677
t=48 ns: exp(-t/tau) 0.0498, factor 0.5767, S 0.0287
1/e time 11.66 ns; relative yield 0.7625
transfer efficiency 0.2375
mean kappa^2 0.6666; mean |kappa| 0.6901, closed form 0.6901
frozen isotropic linear dipoles: A times 0.8452
golden rule / exact dynamics rate: 1.0010
mode sum / radiative rate formula: 1.0037
classical / quantum R0^6 prefactor: 1.000001
random placement: n R0^3 = 0.1, t = tau, 20000 donors
  averaged: factor 0.4766 +- 0.0025, formula 0.4759
  frozen: factor 0.5383 +- 0.0025, formula 0.5339
lattice sum, averaged dipoles: A 0.31777 (8 to 10 nm shift -6.1e-06)
lattice sum, frozen dipoles: A 0.29831 (8 to 10 nm shift -7.3e-06)
frozen crystal factor, continuum 0.9388
frozen crystal: factor at t=tau 0.7421, 1/e time 11.89 ns
frozen crystal: transfer efficiency 0.2252
no acceptor within 1.0 nm: exponent at t=tau 0.3104
  crossover time 27.0 ps, initial rate 0.273 per ns
transfer time at 1.0 nm: 27.0 ps
assumed acceptor relaxation 1.0 ps; equals transfer time at 0.577 nm
retardation at R0: k r = 0.0828, rate times 1.00230
photon absorption length 0.363 mm
donor transition dipole 0.0713 e nm
donor-donor: R0 2.220 nm, A 0.00143 at 0.1 ppm donors
zero-phonon energies: donor 2.46 eV, acceptor 1.95 eV
back-transfer Boltzmann factor at 300 K: 2.7e-09
cross-section +30 percent: A 0.3623
donor band +0.03 eV: A 0.2851
all tests passed
```
